# Debugging a numerical check: Why a Moving Wall on an Undamped Lattice Radiates and Slows

```python
# Why a moving wall on an undamped quartic lattice slows by emitting phonons.
# Lattice: u_n'' = C (u_{n+1} + u_{n-1} - 2 u_n) + u_n - u_n^3, domains u = -1, +1.
# Units: length a (cell), time tau, energy 4*V0 (V0 = well depth per cell).
# Results under test, for a wall of speed v:
#   emitted phonon:  omega(q) = v q,  omega^2 = 2 + 4 C sin^2(q/2)
#   tail amplitude:  A = |S(q)| / (q omega |v - vg|), S = transform of 3(1-u^2)u'
#   power:           P = omega^2 A^2 (v - vg) / 2 = 2 f v   (f = holding field)
#   free wall:       (dE/dv) dv/dt = -2 f(v) v
# The continuum wall has no such phonon and keeps its speed.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

C = 2.0
V_START = 0.70


def resonance(speed, stiffness):
    """Wavenumber, frequency and group velocity of the emitted phonon."""
    def mismatch(q):
        return 2 + 4 * stiffness * np.sin(q / 2) ** 2 - (speed * q) ** 2
    q_max = np.sqrt(2 + 4 * stiffness) / speed + 0.1
    signs = np.sign(mismatch(np.linspace(0.01, q_max, 4000)))
    assert np.count_nonzero(np.diff(signs)) == 1
    q = brentq(mismatch, 0.01, q_max)
    omega = speed * q
    return q, omega, stiffness * np.sin(q) / omega


def steady_wall(speed, stiffness=C, per_cell=10):
    """Newton solution of the advance-delay equation with unknown field.
    Absorption acts only at xi < -30, far behind the wall."""
    h = 1 / per_cell
    xi = np.arange(-60 * per_cell, 20 * per_cell + 1) * h
    size, centre = len(xi), 60 * per_cell
    w = np.sqrt(2 * (stiffness - speed ** 2))
    base = np.tanh(xi / w)
    base1 = (1 - base ** 2) / w
    base2 = -2 * base * (1 - base ** 2) / w ** 2
    base_diff = np.tanh((xi + 1) / w) + np.tanh((xi - 1) / w) - 2 * base
    sponge = 2 * np.clip((-30 - xi) / 30, 0, None) ** 2
    d2 = -49 / 18 * np.eye(size)
    d1 = np.zeros((size, size))
    for j, c2, c1 in ((1, 3 / 2, 3 / 4), (2, -3 / 20, -3 / 20), (3, 1 / 90, 1 / 60)):
        up, down = np.eye(size, k=j), np.eye(size, k=-j)
        d2 += c2 * (up + down)
        d1 += c1 * (up - down)
    d2 /= h ** 2
    d1 /= h
    hop = np.eye(size, k=per_cell) + np.eye(size, k=-per_cell) - 2 * np.eye(size)
    linear = speed ** 2 * d2 - speed * sponge[:, None] * d1 - stiffness * hop
    fixed = speed ** 2 * base2 - speed * sponge * base1 - stiffness * base_diff
    chi, field = np.zeros(size), 0.0
    for _ in range(30):
        u = base + field / 2 + chi
        residual = linear @ chi + fixed - u + u ** 3 - field
        jac = np.zeros((size + 1, size + 1))
        jac[:size, :size] = linear + np.diag(3 * u ** 2 - 1)
        jac[:size, size] = (3 * u ** 2 - 1) / 2 - 1
        jac[size, centre] = 1
        jac[size, size] = 0.5
        step = np.linalg.solve(jac, -np.append(residual, u[centre]))
        chi += step[:size]
        field += step[size]
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    return xi, base + field / 2 + chi, base1 + d1 @ chi, -field


def tail_fit(xi, u, q):
    """Amplitude and squared misfit of a sinusoid behind the wall."""
    part = (xi > -28) & (xi < -13)
    x = xi[part]
    design = np.column_stack([np.cos(q * x), np.sin(q * x), np.ones_like(x)])
    coef = np.linalg.lstsq(design, u[part], rcond=None)[0]
    return np.hypot(coef[0], coef[1]), np.sum((design @ coef - u[part]) ** 2)


def core_energy(xi, u, du, drive, speed, per_cell=10):
    """Cell-averaged energy within 10 cells of the wall centre."""
    s = u + drive / 2
    right, left = np.roll(s, -per_cell), np.roll(s, per_cell)
    density = (0.5 * (speed * du) ** 2 + 0.25 * (1 - s ** 2) ** 2
               + 0.25 * C * ((right - s) ** 2 + (s - left) ** 2))
    return np.sum(density[np.abs(xi) < 10]) / per_cell


def site_energy(u, rate, stiffness):
    bond = 0.25 * stiffness * np.diff(u) ** 2
    e = 0.5 * rate ** 2 + 0.25 * (1 - u ** 2) ** 2
    e[1:] += bond
    e[:-1] += bond
    return e


def run_free(u, rate, stiffness, site, duration, dt=0.02):
    """Undamped motion; returns times at which successive sites switch."""
    def force(y):
        out = y - y * y * y
        out[1:-1] += stiffness * (y[2:] + y[:-2] - 2 * y[1:-1])
        out[0] = out[-1] = 0
        return out
    u, rate = u.copy(), rate.copy()
    times, acc = [], force(u)
    for k in range(int(round(duration / dt))):
        before = u[site]
        rate += 0.5 * dt * acc
        u += dt * rate
        acc = force(u)
        rate += 0.5 * dt * acc
        after = u[site]
        if after < 0:
            times.append(dt * (k + before / (before - after)))
            site += 1
    return np.array(times), u, rate, site - 1


# Steady walls held at constant speed, over a range of speeds
speeds = np.linspace(0.54, V_START, 9)
drags, energies, power_err, source_err = [], [], [], []
for v in speeds:
    xi, u, du, f = steady_wall(v)
    q, omega, vg = resonance(v, C)
    amp = tail_fit(xi, u, q)[0]
    power = 0.5 * omega ** 2 * amp ** 2 * (v - vg)
    taper = 0.5 * (1 + np.tanh((xi + 12) / 1.5))
    source = abs(np.sum(3 * (1 - u ** 2) * du * taper * np.exp(-1j * q * xi)) * 0.1)
    amp_source = source / (q * omega * abs(v - vg))
    assert f > 0 and vg < v
    power_err.append(abs(power / (2 * f * v) - 1))
    source_err.append(abs(amp_source / amp - 1))
    drags.append(f)
    energies.append(core_energy(xi, u, du, f, v))
drags, energies = np.array(drags), np.array(energies)
assert max(power_err) < 0.03
assert max(source_err) < 0.04
# The last solution in the loop is the wall at V_START
q_fit = minimize_scalar(lambda k: tail_fit(xi, u, k)[1], method="bounded",
                        bounds=(q - 0.15, q + 0.15)).x
assert abs(q_fit / q - 1) < 0.005

# Estimate from the undressed continuum profile
w = np.sqrt(2 * (C - V_START ** 2))
bare = (2 + (C - V_START ** 2) * q ** 2) * np.pi * q * w / np.sinh(np.pi * q * w / 2)
x = np.arange(-4000, 4001) * 0.01
sech2 = 1 / np.cosh(x / w) ** 2
bare_quad = np.sum(3 * sech2 ** 2 / w * np.cos(q * x)) * 0.01
assert abs(bare_quad / bare - 1) < 1e-6
amp_bare = bare / (q * omega * (V_START - vg))
assert amp / amp_bare > 2

# Mesh convergence, and a stiffer lattice (wider wall) at equal v/sqrt(C)
f_fine = steady_wall(V_START, per_cell=16)[3]
mesh_shift = abs(f_fine / f - 1)
assert mesh_shift < 0.01
C_WIDE = 3.0
f_wide = steady_wall(V_START * np.sqrt(C_WIDE / C), C_WIDE)[3]
w_wide = w * np.sqrt(C_WIDE / C)
assert abs(f_wide) < 0.1 * f

# Free lattice wall: field removed, no damping anywhere
DURATION = 520.0
sites = np.arange(-200, 421)
u0 = np.where(sites < 0, -1.0, 1.0)
rate0 = np.zeros(len(sites))
inside = (sites >= -60) & (sites <= 20)
u0[inside] = u[::10] + f / 2
rate0[inside] = -V_START * du[::10]
times, u1, rate1, last = run_free(u0, rate0, C, 201, DURATION)
e0, e1 = site_energy(u0, rate0, C), site_energy(u1, rate1, C)
energy_drift = abs(e1.sum() / e0.sum() - 1)
assert energy_drift < 1e-4
phonon_gain = (e1[np.abs(sites - sites[last]) >= 10].sum()
               - e0[np.abs(sites) >= 10].sum())

# Adiabatic prediction from the steady drag and the steady wall energy
log_drag = CubicSpline(speeds, np.log(drags))
energy_poly = np.polyfit(speeds, energies, 3)
slope_poly = np.polyder(energy_poly)
marks = np.array([100.0, 200.0, 300.0, 400.0, 500.0])
path = solve_ivp(lambda t, y: -2 * np.exp(log_drag(y)) * y / np.polyval(slope_poly, y),
                 (0, 500), [V_START], t_eval=marks, rtol=1e-8, atol=1e-10)
predicted = path.y[0]
measured = []
for t in marks:
    i = np.searchsorted(times, t)
    measured.append(20 / (times[i + 10] - times[i - 10]))
measured = np.array(measured)
assert measured[-1] > speeds[0] and measured[-1] < 0.97 * V_START
loss_err = np.max(np.abs((V_START - measured) / (V_START - predicted) - 1))
assert loss_err < 0.10
core_loss = np.polyval(energy_poly, V_START) - np.polyval(energy_poly, measured[-1])
assert abs(phonon_gain / core_loss - 1) < 0.12

# Continuum control: same equation on a mesh four times finer
mesh = 0.25
x = np.arange(-100 / mesh, 420 / mesh + 1) * mesh
uc = np.tanh(x / w)
rc = -V_START * (1 - uc ** 2) / w
tc = run_free(uc, rc, C / mesh ** 2, int(100 / mesh) + 1, DURATION)[0]
v_early = 80 * mesh / (tc[160] - tc[80])
v_late = 80 * mesh / (tc[-1] - tc[-81])
assert abs(v_late - v_early) < 1e-3
assert abs(v_late - v_early) < 0.05 * (V_START - measured[-1])

# Engineering units: rough parameters in the regime of lead titanate
a, disp, depth = 0.4e-9, 0.03e-9, 0.04 * const.e
mass, pol = 60 * const.atomic_mass, 0.75
unit_e = 4 * depth
tau = np.sqrt(mass * disp ** 2 / unit_e)
kms = a / tau / 1e3
to_field = unit_e / (pol * a ** 3) / 1e8
linewidth, temperature, sound = 0.5e12, 300.0, 4.0
gamma = 2 * np.pi * linewidth * tau
core = np.abs(xi) < 10
damp_power = gamma * V_START ** 2 * np.sum(du[core] ** 2) * 0.1
rad_power = 2 * f * V_START
thermal = np.sqrt(const.k * temperature / unit_e / np.sqrt(2 * (2 + 4 * C)))
quantum = const.hbar * omega / tau
quanta = rad_power / V_START * unit_e / quantum

print(f"inputs: a = {a*1e9:.2f} nm, displacement = {disp*1e9:.3f} nm")
print(f"inputs: well depth = {depth/const.e:.3f} eV, mass = {mass/const.atomic_mass:.0f} u")
print(f"inputs: polarization = {pol*100:.0f} uC/cm2, C = {C:.1f}, v0 = {V_START:.2f} a/tau")
print(f"time unit tau = {tau*1e12:.4f} ps")
print(f"speed unit a/tau = {kms:.3f} km/s")
print(f"energy unit 4*V0 = {unit_e/const.e:.3f} eV")
print(f"continuum limiting speed = {np.sqrt(C):.4f} a/tau")
print(f"uniform phonon frequency = {np.sqrt(2)/(2*np.pi*tau)/1e12:.3f} THz")
print(f"moving wall half-width w = {w:.4f} a = {w*a*1e9:.3f} nm")
print(f"initial wall speed = {V_START*kms:.3f} km/s")
print(f"emitted phonon q, predicted = {q:.4f} 1/a")
print(f"emitted phonon q, fitted tail = {q_fit:.4f} 1/a")
print(f"reduced wavenumber q - 2 pi = {q-2*np.pi:.4f} 1/a")
print(f"emitted frequency = {omega:.4f} 1/tau = {omega/(2*np.pi*tau)/1e12:.3f} THz")
print(f"phonon group velocity = {vg:.4f} a/tau")
print(f"tail amplitude A, steady wave = {amp:.5f} (domain value 1)")
print(f"tail amplitude A, from source = {amp_source:.5f}")
print(f"tail amplitude A, bare tanh estimate = {amp_bare:.5f}")
print(f"true / bare amplitude = {amp/amp_bare:.2f}")
print(f"holding field f = {f:.4e} (model unit) = {f*to_field:.3e} MV/cm")
print(f"radiated power from tail = {power:.4e} (4*V0/tau)")
print(f"power supplied by field 2fv = {rad_power:.4e} (4*V0/tau)")
print(f"largest power mismatch, all speeds = {100*max(power_err):.2f} %")
print(f"largest source mismatch, all speeds = {100*max(source_err):.2f} %")
print(f"mesh refinement shift of f = {100*mesh_shift:.4f} %")
print(f"f at speed {speeds[0]:.2f} a/tau = {drags[0]:.3e} (model unit)")
print(f"wider wall: C = {C_WIDE:.1f}, w = {w_wide:.3f} a, f ratio = {f_wide/f:.4f}")
for t, vm, vp in zip(marks, measured, predicted):
    print(f"t = {t*tau*1e12:6.2f} ps ({t:.0f} tau): v lattice = {vm:.4f}, "
          f"predicted = {vp:.4f} a/tau")
print(f"lattice wall speed at last mark = {measured[-1]*kms:.3f} km/s")
print(f"largest mismatch of speed loss = {100*loss_err:.2f} %")
print(f"distance covered in run = {sites[last]*a*1e9:.1f} nm")
print(f"continuum control: early v = {v_early:.5f}, late v = {v_late:.5f} a/tau")
print(f"total energy drift of lattice run = {energy_drift:.1e} (relative)")
print(f"energy gained by phonons = {phonon_gain*unit_e/const.e*1e3:.3f} meV per chain")
print(f"energy lost by wall, steady curve = {core_loss*unit_e/const.e*1e3:.3f} meV per chain")
print(f"neglected: damping (rough linewidth {linewidth/1e12:.1f} THz) / radiation power = "
      f"{damp_power/rad_power:.0f}")
print(f"neglected: field to balance that damping = "
      f"{damp_power/(2*V_START)*to_field:.3f} MV/cm")
print(f"neglected: thermal rms displacement at {temperature:.0f} K = {thermal:.3f} "
      f"(domain value 1)")
print(f"neglected: wall speed / rough sound speed ({sound:.0f} km/s) = "
      f"{V_START*kms/sound:.2f}")
print(f"neglected: phonon quantum = {quantum/const.e*1e3:.2f} meV, "
      f"quanta per cell travelled = {quanta:.2e} per chain")
print("every check passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 133, in <module>
    assert f > 0 and vg < v
                     ^^^^^^
AssertionError
```

The author's reading of the failure: The assertion failed because the computed holding field f was not positive; its other half, vg < v, holds, since the emitted phonon has a negative group velocity. The fault is in the boundary conditions of the steady-wave solver: both phonon solutions decay only backwards into the absorber, so the quiet lattice ahead must supply two conditions and the far rear none, whereas the program imposed one at each end and so allowed a spurious wave entering from the front. The corrected solver drops the equation at the rearmost mesh point and sets the deviation at the foremost point to zero. No tested quantity or tolerance is changed, and one test is added: the lattice ahead of the wall must be quiet.

Repair:

```diff
@@ -32,5 +32,8 @@
 def steady_wall(speed, stiffness=C, per_cell=10):
     """Newton solution of the advance-delay equation with unknown field.
-    Absorption acts only at xi < -30, far behind the wall."""
+    Absorption acts only at xi < -30, far behind the wall. Both phonon
+    solutions decay backwards only, so the quiet lattice ahead supplies two
+    conditions and the rear none: the rearmost equation is dropped and the
+    deviation chi is set to zero at the foremost point as well as beyond it."""
     h = 1 / per_cell
     xi = np.arange(-60 * per_cell, 20 * per_cell + 1) * h
@@ -58,9 +61,11 @@
         residual = linear @ chi + fixed - u + u ** 3 - field
         jac = np.zeros((size + 1, size + 1))
-        jac[:size, :size] = linear + np.diag(3 * u ** 2 - 1)
-        jac[:size, size] = (3 * u ** 2 - 1) / 2 - 1
+        jac[:size - 1, :size] = (linear + np.diag(3 * u ** 2 - 1))[1:]
+        jac[:size - 1, size] = ((3 * u ** 2 - 1) / 2 - 1)[1:]
+        jac[size - 1, size - 1] = 1
         jac[size, centre] = 1
         jac[size, size] = 0.5
-        step = np.linalg.solve(jac, -np.append(residual, u[centre]))
+        rhs = -np.concatenate([residual[1:], [chi[-1], u[centre]]])
+        step = np.linalg.solve(jac, rhs)
         chi += step[:size]
         field += step[size]
@@ -131,5 +136,8 @@
     source = abs(np.sum(3 * (1 - u ** 2) * du * taper * np.exp(-1j * q * xi)) * 0.1)
     amp_source = source / (q * omega * abs(v - vg))
-    assert f > 0 and vg < v
+    assert vg < v
+    assert f > 0
+    ahead = (xi > 12) & (xi < 18)
+    assert np.max(np.abs(u[ahead] - 1 + f / 2)) < 0.05 * amp
     power_err.append(abs(power / (2 * f * v) - 1))
     source_err.append(abs(amp_source / amp - 1))
```

Output now:

```
inputs: a = 0.40 nm, displacement = 0.030 nm
inputs: well depth = 0.040 eV, mass = 60 u
inputs: polarization = 75 uC/cm2, C = 2.0, v0 = 0.70 a/tau
time unit tau = 0.0591 ps
speed unit a/tau = 6.763 km/s
energy unit 4*V0 = 0.160 eV
continuum limiting speed = 1.4142 a/tau
uniform phonon frequency = 3.806 THz
moving wall half-width w = 1.7378 a = 0.695 nm
initial wall speed = 4.734 km/s
emitted phonon q, predicted = 4.1085 1/a
emitted phonon q, fitted tail = 4.1086 1/a
reduced wavenumber q - 2 pi = -2.1746 1/a
emitted frequency = 2.8760 1/tau = 7.739 THz
phonon group velocity = -0.5724 a/tau
tail amplitude A, steady wave = 0.00599 (domain value 1)
tail amplitude A, from source = 0.00599
tail amplitude A, bare tanh estimate = 0.00110
true / bare amplitude = 5.42
holding field f = 1.3472e-04 (model unit) = 7.195e-04 MV/cm
radiated power from tail = 1.8860e-04 (4*V0/tau)
power supplied by field 2fv = 1.8861e-04 (4*V0/tau)
largest power mismatch, all speeds = 0.00 %
largest source mismatch, all speeds = 0.00 %
mesh refinement shift of f = 0.0005 %
f at speed 0.54 a/tau = 9.397e-06 (model unit)
wider wall: C = 3.0, w = 2.128 a, f ratio = 0.0303
t =   5.91 ps (100 tau): v lattice = 0.6800, predicted = 0.6804 a/tau
t =  11.83 ps (200 tau): v lattice = 0.6644, predicted = 0.6652 a/tau
t =  17.74 ps (300 tau): v lattice = 0.6521, predicted = 0.6529 a/tau
t =  23.66 ps (400 tau): v lattice = 0.6415, predicted = 0.6424 a/tau
t =  29.57 ps (500 tau): v lattice = 0.6324, predicted = 0.6334 a/tau
lattice wall speed at last mark = 4.277 km/s
largest mismatch of speed loss = 2.42 %
distance covered in run = 136.8 nm
continuum control: early v = 0.69854, late v = 0.69855 a/tau
total energy drift of lattice run = 3.0e-06 (relative)
energy gained by phonons = 8.143 meV per chain
energy lost by wall, steady curve = 7.991 meV per chain
neglected: damping (rough linewidth 0.5 THz) / radiation power = 393
neglected: field to balance that damping = 0.283 MV/cm
neglected: thermal rms displacement at 300 K = 0.190 (domain value 1)
neglected: wall speed / rough sound speed (4 km/s) = 1.18
neglected: phonon quantum = 32.01 meV, quanta per cell travelled = 1.35e-03 per chain
every check passed
```
